# Rayleigh Distribution of Disorder-Dominated Valley Splitting in a SiGe Well

## 1. Definitions and conventions

A quantum well of Si containing some Ge lies between SiGe barriers, with growth axis \(z\). Biaxial strain leaves two low conduction valleys, at \(\pm k_0\hat z\). One electron occupies the lowest orbital of a quantum dot in this well. Its two valley states are

\[
\psi_\pm(\mathbf r)=F(\mathbf r)e^{\pm ik_0z},\qquad F=\phi(x,y)\chi(z), \tag{1}
\]

where \(\phi\) and \(\chi\) are real, normalized and smooth on the atomic scale. For a circular harmonic dot of level spacing \(\hbar\omega\) and transverse mass \(m_t\),

\[
\phi^2=\frac{e^{-r^2/\ell^2}}{\pi\ell^2},\qquad \ell=\sqrt{\frac{\hbar}{m_t\omega}},\qquad r^2=x^2+y^2. \tag{2}
\]

The diamond lattice has cubic constant \(a\), volume per atom \(v_0=a^3/8\) and layer spacing \(d=a/4\) along \(z\). Site \(j\) carries \(g_j=1\) if it holds Ge and \(g_j=0\) if it holds Si. The \(g_j\) are independent, with probability \(x(z_j)\) of being 1. Here \(x(z)\) with an argument, or \(x_l\) in layer \(l\), is the Ge fraction, not the coordinate. Relative to Si, the Ge atoms produce the potential

\[
U(\mathbf r)=u\,v_0\sum_j g_j\,\delta(\mathbf r-\mathbf r_j). \tag{3}
\]

There is one site per volume \(v_0\), so the average of \(U\) is \(u\,x(z)\), and \(u\) is the slope of the band edge with Ge fraction. The model assumes that a Ge atom acts with the same strength within a valley and between valleys. The symbol \(\langle\cdot\rangle\) denotes an average over alloys.

## 2. From the coupling to the splitting

To first order in the disorder, only the two states (1) are kept. The intervalley coupling is

\[
\Delta=\int\psi_+^*U\psi_-\,d^3r
=u\,v_0\sum_j g_jF_j^2e^{-2ik_0z_j},\qquad F_j=F(\mathbf r_j). \tag{4}
\]

The smooth electrostatic potential has a negligible Fourier component at \(2k_0\) and is left out of (4). Since \(|\psi_+|^2=|\psi_-|^2=F^2\), both valleys have the same diagonal energy \(\varepsilon\). The eigenvalues \(\lambda\) obey

\[
\det\begin{pmatrix}\varepsilon-\lambda&\Delta\\ \Delta^*&\varepsilon-\lambda\end{pmatrix}
=(\varepsilon-\lambda)^2-|\Delta|^2=0 ,
\]

so \(\lambda=\varepsilon\pm|\Delta|\), and the valley splitting is

\[
E_v=2|\Delta|. \tag{5}
\]

## 3. Mean, variance and pseudo-variance

Write \(\Delta=\Delta_0+\delta\Delta\), where \(\Delta_0=\langle\Delta\rangle\).

**Mean.** Replace \(g_j\) by \(x(z_j)\) in (4). A layer has \(d/v_0=2/a^2\) sites per unit area. Because \(\ell\gg a\), the sum of \(\phi^2\) over a layer is \((d/v_0)\int\phi^2\,dx\,dy=d/v_0\). Hence

\[
\Delta_0=u\,d\sum_l x_l\chi_l^2e^{-2ik_0z_l}. \tag{6}
\]

**Variance.** The fluctuation \(\delta g_j=g_j-x_j\) has variance \(x_j(1-x_j)\), and different sites are uncorrelated. In \(\langle\delta\Delta\,\delta\Delta^*\rangle\) only the terms with equal sites survive, and there the phases cancel:

\[
S\equiv\langle|\delta\Delta|^2\rangle=u^2v_0^2\sum_jx_j(1-x_j)F_j^4 . \tag{7}
\]

Replacing \(\sum_j\) by \(v_0^{-1}\int d^3r\) leaves one factor \(v_0\). The lateral integral is

\[
\int\phi^4\,dx\,dy=\frac{1}{\pi^2\ell^4}\int_0^\infty e^{-2r^2/\ell^2}\,2\pi r\,dr
=\frac{1}{\pi^2\ell^4}\,\frac{\pi\ell^2}{2}=\frac1{2\pi\ell^2},
\]

and therefore

\[
S=\frac{u^2v_0}{2\pi\ell^2}\,I,\qquad I=\int x(z)[1-x(z)]\chi^4\,dz. \tag{8}
\]

The valley wavenumber does not appear in \(S\).

**Pseudo-variance.** A complex variable has a second quadratic average, in which the phases add:

\[
P\equiv\langle\delta\Delta^2\rangle=u^2v_0^2\sum_jx_j(1-x_j)F_j^4e^{-4ik_0z_j},\qquad \rho=\frac{|P|}{S}. \tag{9}
\]

With \(\delta\Delta=X+iY\),

\[
\langle X^2\rangle+\langle Y^2\rangle=S,\qquad
\langle X^2\rangle-\langle Y^2\rangle+2i\langle XY\rangle=P. \tag{10}
\]

If \(P=0\), the two components are uncorrelated and each has variance \(S/2\). This is circularity. It is a condition on the Ge profile and does not follow from randomness alone.

**When the oscillating sums are small.** Both (6) and (9) have the form \(A=\sum_lf_le^{-i\theta l}\), apart from an overall phase, with \(f_l\) vanishing far from the well. Multiplying by \(e^{-i\theta}\) and relabelling \(l\) gives \(e^{-i\theta}A=\sum_lf_{l-1}e^{-i\theta l}\). Subtraction yields

\[
(1-e^{-i\theta})A=\sum_l(f_l-f_{l-1})e^{-i\theta l},\qquad |1-e^{-i\theta}|=2|\sin(\theta/2)|. \tag{11}
\]

The sum over \(f\) has become a sum over its differences, and the step can be repeated. A profile that varies smoothly over many layers has small successive differences and gives a small \(A\). An abrupt step in \(x(z)\) leaves a large difference at a single layer, weighted by the envelope there.

Take \(k_0=0.85(2\pi/a)\). For the mean, \(\theta=2k_0d=0.85\pi\). For the pseudo-variance, \(\theta=4k_0d=1.7\pi\), which on the layer lattice is equivalent to \(-0.3\pi\). Its period is \(2\pi/0.3\pi=6.7\) layers, or 0.905 nm for \(a=0.543\) nm. Circularity therefore requires \(x(1-x)\chi^4\) to have only a small Fourier component at this period. A profile that varies slowly over 0.9 nm ensures this. A Ge oscillation with a period close to 0.905 nm does not, however smooth it is, and can make \(\rho\) large. Slow variation is not necessary, though: a step where the envelope is small contributes little.

## 4. The Gaussian limit

The sum \(\delta\Delta\) has independent terms, each bounded in magnitude by

\[
b=u\,v_0F_{\max}^2=\frac{u\,v_0\chi^2_{\max}}{\pi\ell^2}. \tag{12}
\]

Consider any real projection \(T=\mathrm{Re}(e^{-i\alpha}\delta\Delta)=\sum_jt_j\). Since \(T=\tfrac12(e^{-i\alpha}\delta\Delta+e^{i\alpha}\delta\Delta^*)\), its variance is

\[
\sigma_T^2=\tfrac12\left[S+\mathrm{Re}(e^{-2i\alpha}P)\right]\ge\tfrac12S(1-\rho). \tag{13}
\]

The third absolute moments obey

\[
\frac{\sum_j\langle|t_j|^3\rangle}{\sigma_T^3}\le\frac{b\sum_j\langle t_j^2\rangle}{\sigma_T^3}=\frac b{\sigma_T}. \tag{14}
\]

By (8) and (12), \(b\propto\ell^{-2}\) while \(\sqrt S\propto\ell^{-1}\), so the right side falls as \(1/\ell\) when \(\rho\) stays below 1. This is Lyapunov's condition for the central limit theorem. Every projection becomes Gaussian, and hence \(X\) and \(Y\) are jointly Gaussian in the large-dot limit.

## 5. The Rayleigh law

Now assume \(|\Delta_0|^2\ll S\) and \(\rho\ll1\), and set both small quantities to zero. Two independent Gaussians of variance \(S/2\) have the joint density

\[
p(X,Y)=\frac1{\pi S}\exp\left(-\frac{X^2+Y^2}{S}\right). \tag{15}
\]

With \(R=|\Delta|\), the area element is \(R\,dR\,d\theta\). Integration over the phase supplies \(2\pi\):

\[
p_R(R)=\frac{2R}{S}e^{-R^2/S}. \tag{16}
\]

Equation (5) gives \(R=E/2\) and \(dR=dE/2\), so

\[
\boxed{p(E)=\frac12\,p_R\!\left(\frac E2\right)=\frac{E}{2S}\,e^{-E^2/4S}},\qquad E\ge0. \tag{17}
\]

For the mean, substitute \(E=2\sqrt S\,t\):

\[
\langle E_v\rangle=\int_0^\infty\frac{E^2}{2S}e^{-E^2/4S}dE
=4\sqrt S\int_0^\infty t^2e^{-t^2}dt .
\]

Integration by parts gives \(\int_0^\infty t^2e^{-t^2}dt=\frac12\int_0^\infty e^{-t^2}dt=\sqrt\pi/4\). Thus

\[
\boxed{\langle E_v\rangle=\sqrt{\pi S}=\frac u\ell\sqrt{\frac{v_0I}{2}}}. \tag{18}
\]

Since \(\langle E_v^2\rangle=4\langle|\Delta|^2\rangle=4S\), the standard deviation is \(\sqrt{(4-\pi)S}\). Integrating (17) gives

\[
\mathrm{Prob}(E_v<E)=1-e^{-E^2/4S}. \tag{19}
\]

Setting this to one half gives the median \(2\sqrt{S\ln2}\). The maximum of (17), where \(1/E=E/2S\), lies at \(\sqrt{2S}\).

The spread is a fixed fraction \(\sqrt{4/\pi-1}=0.52\) of the mean. Raising \(S\) therefore raises both together. For small \(E\), (19) becomes \(E^2/4S\): a small splitting requires both components of \(\Delta\) to be small, and the available area in the complex plane shrinks as \(E^2\). Small splittings are uncommon, but no lower bound protects a dot from them.

At fixed vertical envelope, (18) gives \(\langle E_v\rangle\propto1/\ell\propto\sqrt{\hbar\omega}\). A smaller dot averages over fewer atoms and retains a larger fluctuation.

**Different dots.** The distribution refers to an ensemble of alloys. Dots on one chip sample it independently only if they are far enough apart. For equal dots with centres separated by \(\mathbf D\), the integral of \(\phi^4\) is replaced by the overlap of two densities. Using \(r^2+|\mathbf r-\mathbf D|^2=2|\mathbf r-\mathbf D/2|^2+D^2/2\),

\[
\langle\delta\Delta(0)\,\delta\Delta^*(\mathbf D)\rangle=S\,e^{-D^2/2\ell^2}. \tag{20}
\]

At \(D=3\ell\) the correlation between the two couplings is about 1 %.

## 6. Departures from the Rayleigh law

**Unequal components.** Keep \(\Delta_0=0\) but let \(\rho\ne0\). Rotating the complex plane to the principal axes gives component variances \(\sigma_{1,2}^2=\frac12S(1\pm\rho)\). Write the components as \(\sigma_1q\cos\theta\) and \(\sigma_2q\sin\theta\), where \(q\) is the radius of two unit Gaussians, with mean \(\sqrt{\pi/2}\), and \(\theta\) is uniform and independent of \(q\). Then

\[
|\Delta|=q\sqrt{\tfrac S2}\,\sqrt{1+\rho\cos2\theta}.
\]

Averaging and multiplying by 2,

\[
\langle E_v\rangle=\sqrt{\pi S}\int_0^{2\pi}\frac{d\theta}{2\pi}\sqrt{1+\rho\cos2\theta}
\simeq\sqrt{\pi S}\left(1-\frac{\rho^2}{16}\right). \tag{21}
\]

The linear term averages to zero, and the quadratic term is \(-\frac18\rho^2\langle\cos^22\theta\rangle_\theta=-\rho^2/16\). Even at \(\rho=1\) the factor is \(\sqrt2\,(2/\pi)=0.90\). The low tail is more sensitive. The density at the origin is \(1/(2\pi\sigma_1\sigma_2)=1/(\pi S\sqrt{1-\rho^2})\), so the probability of a very small splitting grows by \(1/\sqrt{1-\rho^2}\).

**A surviving mean.** Now take \(\rho=0\), and define \(\mu=|\Delta_0|\) and \(\kappa=\mu^2/S\). The exponent in (15) contains \(|Re^{i\theta}-\mu|^2=R^2+\mu^2-2R\mu\cos\theta\). The phase integral produces the modified Bessel function \(I_0\) and the Rice density

\[
p_R(R)=\frac{2R}{S}e^{-(R^2+\mu^2)/S}I_0\!\left(\frac{2R\mu}{S}\right),\qquad
I_0(y)=\sum_{n=0}^\infty\frac{(y/2)^{2n}}{(n!)^2}. \tag{22}
\]

With \(t=R^2/S\), the \(n\)th term of the mean contains \(\int_0^\infty t^{n+1/2}e^{-t}dt=\Gamma(n+\frac32)\). Therefore

\[
\langle E_v\rangle=2\sqrt S\,e^{-\kappa}\sum_{n=0}^\infty\frac{\Gamma(n+\frac32)}{(n!)^2}\kappa^n
=\sqrt{\pi S}\;{}_1F_1\!\left(-\tfrac12;1;-\kappa\right). \tag{23}
\]

The last step uses \(\Gamma(\frac32)=\sqrt\pi/2\), which turns the sum into \({}_1F_1(\frac32;1;\kappa)\), and Kummer's transformation \(e^{-\kappa}{}_1F_1(\frac32;1;\kappa)={}_1F_1(-\frac12;1;-\kappa)\). For small \(\kappa\) the factor is \((1-\kappa)(1+\frac32\kappa)\simeq1+\kappa/2\). For large \(\kappa\) the fluctuation is negligible and \(E_v\to2|\Delta_0|\).

Equation (6) contains no \(\ell\), whereas \(S\propto\ell^{-2}\), so \(\kappa\propto\ell^2\). The Rayleigh regime is thus a window in dot size: \(\ell\) must be large enough for the Gaussian limit and small enough that \(|\Delta_0|\ll\sqrt S\).

## 7. Worked example

The parameters are rough values for a Si/SiGe spin-qubit well with a little Ge added: \(u=0.50\) eV, Ge fractions 0.05 in the well and 0.30 in the barriers, width \(W=8.96\) nm, and masses 0.92 (longitudinal) and 0.19 (transverse) in units of the free-electron mass. The profile is

\[
x(z)=0.30-0.25\,s(z/\tau)\,s((W-z)/\tau),\qquad s(y)=\frac1{1+e^{-y}}, \tag{24}
\]

with interface width \(4\tau=1.00\) nm. A vertical field of 0.03 MV/cm presses the electron against the interface at \(z=0\). The dot has \(\hbar\omega=2.0\) meV, hence \(\ell=14.16\) nm.

The envelope \(\chi\) is the ground state of the vertical Schrödinger equation in the mean potential, solved by finite differences. It gives \(I=0.00858\ \mathrm{nm^{-1}}\). With \(v_0=0.02001\ \mathrm{nm^3}\), (8) yields

\[
S=\frac{(0.50\ \mathrm{eV})^2(0.02001\ \mathrm{nm^3})(0.00858\ \mathrm{nm^{-1}})}{2\pi(14.16\ \mathrm{nm})^2}
=3.41\times10^{-8}\ \mathrm{eV^2},
\]

so \(\sqrt S=0.185\) meV and

\[
\langle E_v\rangle=\sqrt\pi\,(0.185\ \mathrm{meV})=0.33\ \mathrm{meV},
\]

equivalent to 3.8 K. The median is 0.31 meV and the standard deviation 0.17 meV. By (19), 7.1 % of dots lie below 0.10 meV. Doubling \(\hbar\omega\) to 4.0 meV at fixed \(\chi\) raises the mean to 0.46 meV.

The distribution can also be sampled without the Gaussian assumption. Ge atoms were drawn at random on the lattice, with the sites of each layer grouped into 24 rings and \(\phi^2\) replaced by its average over each ring, and the two-valley matrix was diagonalized for each of 12 000 alloys. The sampled mean is 0.325 meV, against 0.327 meV from (18). The difference is compatible with the sampling error, \(0.17/\sqrt{12\,000}=0.0016\) meV. The fraction below 0.10 meV is 7.2 %.

The conditions hold for this profile: \(|\Delta_0|/\sqrt S\) is below \(10^{-5}\), \(\rho\) is about \(2\times10^{-4}\), and \(b/\sqrt S=0.021\). The very small mean belongs to the ideal smooth profile (24).

**Abrupt interfaces.** Let both interfaces become steps midway between atomic layers, with the other inputs fixed. Then \(|\Delta_0|=0.204\) meV and \(\sqrt S=0.183\) meV, so \(\kappa=1.23\), while \(\rho\) is only about 0.001. The Rice mean (23) is 0.500 meV, and 12 000 random alloys give 0.498 meV. The Rayleigh formula would give 0.325 meV. Ge in the well does not by itself place a device in the disorder-dominated regime.

**No Ge in the well.** With smooth interfaces and the barrier fraction held at 0.30, disorder acts only where the envelope meets Ge near the interfaces. Formula (18) then gives 0.033 meV, a tenth of the value with 5 % Ge. The non-circularity rises to \(\rho=0.02\), which changes the mean by only about 0.003 %. The bound \(b/\sqrt S\) rises to 0.21, but it is pessimistic here because the envelope peaks where there is almost no Ge; the fourth cumulant of \(\delta\Delta\) lowers the mean by only about 0.02 %.

## 8. Neglected effects and real devices

Disorder also mixes the lowest lateral orbital with excited ones. To size this, ten lateral orbitals per valley were coupled by Gaussian white-noise potentials, real within a valley and complex between valleys, both with the strength that reproduces \(S\). Over 3000 samples the mean splitting was 0.995 of its first-order value, but the rms change for an individual dot was 13 % of the mean. The second figure is not fully converged: it rises to about 15 % with 36 orbitals per valley, while the mean splitting stays equal to its first-order value within sampling error. First order is therefore better for the ensemble average than for predicting one dot. The vertical subband gap, 15 meV, is much larger than \(\sqrt S\).

Strain changes the volume per atom. With a rough Si–Ge lattice mismatch of 4.2 % and elastic ratio \(C_{12}/C_{11}\approx0.39\), this moves the mean by about 1 %. The top barrier stands 109 meV above the level, and the field makes the tunnelling path 36 nm long. For a barrier at least that thick, the WKB probability factor is \(e^{-79}\). At 0.1 K, \(k_BT=8.6\ \mu\)eV, and about 0.05 % of dots have a splitting below it.

Splittings in real Si/SiGe dots range roughly from tens to a few hundred \(\mu\)eV, so the calculated mean lies toward the upper part of that range, as a well with deliberately added Ge might. This is not a test of the absolute scale, which rests on the point-like potential (3). Real dots are often elongated. For Gaussian radii \(\ell_x,\ell_y\), the lateral integral is \(1/(2\pi\ell_x\ell_y)\), and the mean is unchanged if \(\ell_x\ell_y\) is unchanged. The assumption of equal atomic strength within and between valleys is less secure. If the intervalley strength differs by a factor \(\eta\), then \(\Delta\) and the mean splitting scale by \(|\eta|\), so a 20 % difference moves 0.33 meV by 0.07 meV. The difference could be larger. \(|\eta|=1\) holds for the point-like potential (3), but a potential of finite range can lower it, by an amount that depends on the Bloch functions and the atomic potential and is not calculated here. The shape of the distribution and its scaling with \(\ell\) do not depend on \(\eta\), but the absolute scale does. Ge clustering or ordering would add correlations between sites to (7), and its effect is not estimated here.
